# Why higher gate permittivity can lower organic transistor mobility: a numerical check

```python
"""Why a high-permittivity gate insulator can lower transistor mobility.

Result under test: slow dipoles in the insulator give a carrier at distance d
a Gaussian site energy of variance
    var = kT (eps0-epsf) / [d (eps0+epss) (epsf+epss)]       (atomic units),
while the gate induces the sheet density P = eps0 V/(4 pi t), provided t/eps0
is much larger than d/epss.  For carriers that do not interact and all lie in
one layer at distance d, the mobility is
    mu/mu0 = Nm exp(EF/kT) / P(EF, var),
and its change separates into a filling gain and a disorder cost:
    dln(mu) = (chi-1) dln(P) - P''/(2 kT P') dvar,  chi = P/(kT P').
eps0: full insulator permittivity; epsf: its part faster than the carriers;
epss: semiconductor permittivity; EF: Fermi level from the median band edge;
Nm: areal density of mobile states within kT of the band edge (the band has
constant density of states Nm/kT); Nt: areal trap density; B: trap energy kT0;
V: gate overdrive; t: insulator thickness.  Primes: derivatives in EF.
Numerical energies are in eV and lengths in angstrom.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit, j0
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu

KT = sc.k * 300.0 / sc.e
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
D, EPSS, EPSF = 8.0, 3.0, 2.2
B, NM, NT = 0.04, 0.005, 0.005
THICK, VOLT = 3000.0, 3.0
LOW, HIGH = 2.5, 10.0


def site_variance(eps0, epsf=EPSF, d=D):
    return KT * COUL * (eps0 - epsf) / (d * (eps0 + EPSS) * (epsf + EPSS))


def sheet_density(eps0, volt=VOLT, spacer=0.0):
    return volt / (4 * np.pi * COUL * (THICK / eps0 + spacer / EPSS))


# ---- Potential fluctuations from an interacting slow polarization field ----
def polarization_spectrum(eps0, epsf, half=200, step=0.04):
    """Potential variance versus height for in-plane wave number 1, kT = 1."""
    n = 2 * half + 1
    z = (np.arange(n) - half) * step
    eps = np.where(np.arange(2 * half) < half, epsf, EPSS)
    poisson = np.zeros((n, n))
    e = np.arange(2 * half)
    poisson[e, e] += eps / step + eps * step / 2
    poisson[e + 1, e + 1] += eps / step + eps * step / 2
    poisson[e, e + 1] -= eps / step
    poisson[e + 1, e] -= eps / step
    weight = np.ones(half + 1)
    weight[[0, -1]] = 0.5
    charge = np.zeros((n, 2 * half + 1))
    m = np.arange(half)
    charge[m, m] = -1.0
    charge[m + 1, m] = 1.0
    j = np.arange(half + 1)
    charge[j, half + j] = weight * step
    potential = 4 * np.pi * np.linalg.solve(poisson, charge)
    chi_slow = (eps0 - epsf) / (4 * np.pi)
    volume = np.concatenate([np.full(half, step), weight * step])
    stiffness = np.diag(volume / chi_slow) + charge.T @ potential
    response = np.linalg.solve(stiffness, potential.T)
    variance = np.sum(potential * response.T, axis=1)
    return z[half:], variance[half:]


field_errors = []
for e0, ef in ((LOW, EPSF), (HIGH, EPSF), (40.0, 4.0)):
    height, spectrum = polarization_spectrum(e0, ef)
    numeric = KT * COUL / D * trapezoid(spectrum, height) / (2 * np.pi)
    field_errors.append(abs(numeric / site_variance(e0, ef) - 1))
# second-order grid error is of order step squared
assert max(field_errors) < 5e-3
for ratio in (0.5, 1.0, 3.0):
    corr = trapezoid(spectrum * j0(height * ratio), height)
    corr /= trapezoid(spectrum, height)
    assert abs(corr - 2 / np.sqrt(ratio**2 + 4)) < 3e-3

# Dilute independent dipoles: n p^2/3 times the integral of squared field.
# Integral of 1/r^4 over the half-space beyond distance 1, done numerically.
def plane_sum(z):
    return quad(lambda r: 2 * np.pi * r / (r * r + z * z)**2, 0, np.inf)[0]


half_space = quad(plane_sum, 1, np.inf)[0]
small = 1e-5
np2_third = small * KT / (4 * np.pi)
dilute = np2_third * (2 / (EPSF + EPSS))**2 * half_space * COUL / D
assert abs(dilute / site_variance(EPSF + small) - 1) < 1e-4

# ---- Carrier density in the disordered landscape ----
HX, HW = np.polynomial.hermite.hermgauss(120)
HW = HW / np.sqrt(np.pi)
GX, GW = np.polynomial.legendre.leggauss(240)
DEPTH = 20 * B * (GX + 1)
TRAPS = 20 * B * GW * np.exp(-DEPTH / B) / B


def density(fermi, var):
    """Total areal density and its first two Fermi-level derivatives."""
    u = fermi - np.sqrt(2 * var) * HX
    f = expit((u[:, None] + DEPTH) / KT)
    g = expit(u / KT)
    n0 = NM * np.logaddexp(0, u / KT) + NT * (f @ TRAPS)
    n1 = (NM * g + NT * ((f * (1 - f)) @ TRAPS)) / KT
    n2 = NM * g * (1 - g) + NT * ((f * (1 - f) * (1 - 2 * f)) @ TRAPS)
    return HW @ n0, HW @ n1, HW @ n2 / KT**2


def fermi_level(total, var):
    return brentq(lambda x: np.log(density(x, var)[0] / total),
                  -1.5, 0.4, xtol=1e-13)


def mobility(total, var):
    return NM * np.exp(fermi_level(total, var) / KT) / total


def slope_parts(eps0, volt=VOLT):
    """Filling gain and disorder cost in dln(mu)/dln(eps0)."""
    var = site_variance(eps0)
    n0, n1, n2 = density(fermi_level(sheet_density(eps0, volt), var), var)
    dvar = KT * COUL * eps0 / (D * (eps0 + EPSS)**2)
    return n0 / (KT * n1) - 1, n2 / (2 * KT * n1) * dvar


def gate_mobility(eps0):
    return mobility(sheet_density(eps0), site_variance(eps0))


for e0 in (3.0, 10.0, 40.0):
    gain, cost = slope_parts(e0)
    dl = 1e-3
    up, down = gate_mobility(e0 * np.exp(dl)), gate_mobility(e0 * np.exp(-dl))
    assert abs(np.log(up / down) / (2 * dl) - (gain - cost)) < 1e-4
    assert gain > 0 and cost > 0

# ---- Dilute filling of exponential traps ----
tiny = sheet_density(HIGH, VOLT * 1e-6)
var_high, var_low = site_variance(HIGH), site_variance(LOW)
law_disorder = -(var_high - var_low) / (2 * KT * B)
full_disorder = np.log(mobility(tiny, var_high) / mobility(tiny, var_low))
assert abs(full_disorder / law_disorder - 1) < 0.02
power = np.log(mobility(2 * tiny, var_high) / mobility(tiny, var_high))
power /= np.log(2)
assert abs(power / (B / KT - 1) - 1) < 0.02
c = 2 * D * B * (B / KT - 1) / COUL
turn_law = max(np.roots([c, 2 * c * EPSS - 1, c * EPSS**2]).real)


def net_slope(eps0, volt):
    gain, cost = slope_parts(eps0, volt)
    return gain - cost


turn_dilute = brentq(net_slope, 5, 100, args=(VOLT * 1e-6,))
turn_full = brentq(net_slope, 5, 100, args=(VOLT,))
# remaining difference: mobile carriers and the finite trap edge
assert abs(turn_dilute / turn_law - 1) < 0.03
window_left = COUL / (8 * EPSS * D * B)
window_right = B / KT - 1
assert window_left > window_right

# ---- Effective conductivity of a two-dimensional random landscape ----
SIZE, DCELL = 96, 3.0
ids = np.arange(SIZE**2).reshape(SIZE, SIZE)
tail = np.concatenate([ids.ravel(), ids.ravel()])
head = np.concatenate([np.roll(ids, -1, 0).ravel(),
                       np.roll(ids, -1, 1).ravel()])
bond = np.arange(2 * SIZE**2)
sign = np.concatenate([-np.ones(bond.size), np.ones(bond.size)])
incidence = coo_matrix((sign, (np.tile(bond, 2), np.concatenate([tail, head]))),
                       shape=(bond.size, SIZE**2)).tocsr()
drive = np.zeros((bond.size, 2))
drive[:SIZE**2, 0] = 1
drive[SIZE**2:, 1] = 1


def network_log(local):
    """Log of the isotropic effective conductance from Kirchhoff's laws."""
    g = np.concatenate([local[1::2, ::2].ravel(), local[::2, 1::2].ravel()])
    weighted = diags(g) @ incidence
    lap = (incidence.T @ weighted).tocsc()
    source = (weighted.T @ drive)[1:]
    phi = splu(lap[1:, 1:], permc_spec="MMD_AT_PLUS_A").solve(source)
    tensor = (drive.T @ (g[:, None] * drive) - source.T @ phi) / SIZE**2
    return 0.5 * np.log(np.linalg.det(tensor))


rng = np.random.default_rng(7)
wave = 2 * np.pi * np.fft.fftfreq(2 * SIZE, d=0.5)
kk = np.hypot(wave[:, None], wave[None, :])
kk[0, 0] = 1.0
spec = np.exp(-2 * kk * DCELL) / kk
spec[0, 0] = 0.0
filt = np.sqrt(spec / spec.mean())
strength = np.sqrt(var_high) / KT
p_low, p_high = sheet_density(LOW), sheet_density(HIGH)
ef_high = fermi_level(p_high, var_high)
pure, degenerate = [], []
for _ in range(4):
    white = rng.standard_normal((2 * SIZE, 2 * SIZE))
    energy = strength * np.fft.ifft2(np.fft.fft2(white) * filt).real
    # pairing both signs drives the mean log to near zero by duality alone, so
    # this checks the duality argument, not the median rule independently
    for landscape in (energy, -energy):
        pure.append(network_log(np.exp(-landscape)))
        filled = np.logaddexp(0, ef_high / KT - landscape)
        degenerate.append(network_log(filled * np.exp(-ef_high / KT)))
log_pure, log_deg = np.mean(pure), np.mean(degenerate)
# tolerance covers lattice and sampling error; arithmetic mean is far outside
assert abs(log_pure) < 0.15 and abs(log_deg) < 0.15
assert strength**2 / 2 > 1

# ---- Separation, scan and controls ----
m_ll, m_hl = mobility(p_low, var_low), mobility(p_low, var_high)
m_lh, m_hh = mobility(p_high, var_low), mobility(p_high, var_high)
assert m_hl < m_ll < m_lh and m_hh < m_ll
scan = np.array([2.5, 4.0, 6.0, 10.0, 20.0, 40.0, 80.0])
scan_mu = np.array([gate_mobility(x) for x in scan])
fixed_mu = np.array([mobility(p_low, site_variance(x)) for x in scan])
assert np.all(np.diff(fixed_mu) < 0)
assert 0 < np.argmin(scan_mu) < len(scan) - 1
fast_low = mobility(p_low, site_variance(LOW, LOW))
fast_high = mobility(p_high, site_variance(HIGH, HIGH))
assert fast_high > fast_low
SPACER = 20.0
p_spacer = sheet_density(HIGH, spacer=SPACER)
var_spacer = site_variance(HIGH, d=D + SPACER)
m_spacer = mobility(p_spacer, var_spacer)
assert m_spacer > m_hh

print(f"Thermal energy at 300 K: {KT:.5f} eV; trap energy kT0: {B:.3f} eV")
print(f"Distance d: {D:.1f} angstrom; thickness: {THICK:.0f} angstrom")
print(f"Semiconductor permittivity: {EPSS:.1f}; fast insulator part: {EPSF:.1f}")
print(f"Effective mobile-state and trap densities: {NM:.4f}, {NT:.4f} per angstrom^2")
print(f"Gate overdrive: {VOLT:.1f} V; T0/T: {B/KT:.4f}")
print(f"Coulomb constant e^2/(4 pi epsilon_0): {COUL:.4f} eV angstrom")
print(f"Largest relative variance error, field test: {max(field_errors):.2e}")
for name, e0, p, var in (("Low", LOW, p_low, var_low),
                         ("High", HIGH, p_high, var_high)):
    print(f"{name} eps0 = {e0:.1f}: disorder width {np.sqrt(var):.4f} eV")
    print(f"  sheet density {p:.3e} per angstrom^2 = {p*1e16:.3e} per cm^2")
    print(f"  Fermi level from median edge {fermi_level(p, var):.4f} eV")
print(f"Large-eps0 limit of disorder width: {np.sqrt(site_variance(1e9)):.4f} eV")
corr_d = 2 / np.sqrt(5)
print(f"Energy correlation at separation 8 angstrom: {corr_d:.4f}")
diff_width = np.sqrt(2 * var_high * (1 - corr_d))
print(f"RMS energy difference there, high eps0: {diff_width:.4f} eV")
print(f"Network: width/kT {strength:.3f}, sign-paired log deviation from median {log_pure:.4f}")
print(f"Network with band degeneracy, sign-paired log deviation: {log_deg:.4f}")
print(f"Log of arithmetic-mean conductance over median: {strength**2/2:.3f}")
print("Mobility mu/mu0 for the four combinations:")
print(f"  low disorder, low density:   {m_ll:.4e}")
print(f"  high disorder, low density:  {m_hl:.4e}")
print(f"  low disorder, high density:  {m_lh:.4e}")
print(f"  high disorder, high density: {m_hh:.4e}")
print(f"Disorder factor at low density: {m_hl/m_ll:.4f}")
print(f"Disorder factor at high density: {m_hh/m_lh:.4f}")
print(f"Filling factor at low disorder: {m_lh/m_ll:.4f}")
print(f"Filling factor at high disorder: {m_hh/m_hl:.4f}")
print(f"Net mobility factor, eps0 2.5 to 10: {m_hh/m_ll:.4f}")
print(f"Dilute-trap law: disorder factor {np.exp(law_disorder):.4f}")
print(f"Dilute-trap law: filling factor {(p_high/p_low)**(B/KT-1):.4f}")
gain, cost = slope_parts(HIGH)
print(f"At eps0 = 10: log-slope gain {gain:.4f}, cost {cost:.4f}")
print("eps0, mu/mu0 at fixed overdrive, mu/mu0 at fixed low density:")
for e0, m, f in zip(scan, scan_mu, fixed_mu):
    print(f"  {e0:5.1f}  {m:.4e}  {f:.4e}")
print(f"Mobility minimum, full density equation: eps0 = {turn_full:.2f}")
print(f"Mobility minimum, dilute-trap law: eps0 = {turn_law:.2f}")
print(f"Mobility minimum, numerical dilute limit: eps0 = {turn_dilute:.2f}")
print(f"Window test: {window_left:.4f} must exceed {window_right:.4f}")
print(f"All-fast control, eps0 2.5 and 10: {fast_low:.4e}, {fast_high:.4e}")
print(f"All-fast mobility factor: {fast_high/fast_low:.4f}")
print(f"Spacer {SPACER:.0f} angstrom: disorder width {np.sqrt(var_spacer):.4f} eV")
print(f"  density factor {p_spacer/p_high:.4f}, mobility factor {m_spacer/m_hh:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Thermal energy at 300 K: 0.02585 eV; trap energy kT0: 0.040 eV
Distance d: 8.0 angstrom; thickness: 3000 angstrom
Semiconductor permittivity: 3.0; fast insulator part: 2.2
Effective mobile-state and trap densities: 0.0050, 0.0050 per angstrom^2
Gate overdrive: 3.0 V; T0/T: 1.5473
Coulomb constant e^2/(4 pi epsilon_0): 14.3996 eV angstrom
Largest relative variance error, field test: 4.03e-04
Low eps0 = 2.5: disorder width 0.0221 eV
  sheet density 1.382e-05 per angstrom^2 = 1.382e+11 per cm^2
  Fermi level from median edge -0.2740 eV
High eps0 = 10.0: disorder width 0.0733 eV
  sheet density 5.526e-05 per angstrom^2 = 5.526e+11 per cm^2
  Fermi level from median edge -0.2765 eV
Large-eps0 limit of disorder width: 0.0946 eV
Energy correlation at separation 8 angstrom: 0.8944
RMS energy difference there, high eps0: 0.0337 eV
Network: width/kT 2.834, sign-paired log deviation from median 0.0000
Network with band degeneracy, sign-paired log deviation: -0.0001
Log of arithmetic-mean conductance over median: 4.017
Mobility mu/mu0 for the four combinations:
  low disorder, low density:   9.0137e-03
  high disorder, low density:  8.9044e-04
  low disorder, high density:  1.9622e-02
  high disorder, high density: 2.0484e-03
Disorder factor at low density: 0.0988
Disorder factor at high density: 0.1044
Filling factor at low disorder: 2.1769
Filling factor at high disorder: 2.3004
Net mobility factor, eps0 2.5 to 10: 0.2273
Dilute-trap law: disorder factor 0.0944
Dilute-trap law: filling factor 2.1354
At eps0 = 10: log-slope gain 0.6254, cost 1.2319
eps0, mu/mu0 at fixed overdrive, mu/mu0 at fixed low density:
    2.5  9.0137e-03  9.0137e-03
    4.0  4.9422e-03  3.7906e-03
    6.0  3.1154e-03  1.8804e-03
   10.0  2.0484e-03  8.9044e-04
   20.0  1.6553e-03  4.3309e-04
   40.0  1.9255e-03  2.8183e-04
   80.0  2.9323e-03  2.2261e-04
Mobility minimum, full density equation: eps0 = 20.59
Mobility minimum, dilute-trap law: eps0 = 34.85
Mobility minimum, numerical dilute limit: eps0 = 34.84
Window test: 1.8750 must exceed 0.5473
All-fast control, eps0 2.5 and 10: 1.1390e-02, 2.4736e-02
All-fast mobility factor: 2.1717
Spacer 20 angstrom: disorder width 0.0392 eV
  density factor 0.9783, mobility factor 5.7721
ALL CHECKS PASSED
```
